# Herzfeld and Mott Densities for Hydrogenic Donors: test program

```python
"""
Result under test: hydrogenic donors with polarizability volume 4.5 a^3 have
a Herzfeld (local-field) catastrophe density n_H = 3/(4 pi 4.5 a^3), about
three times the Mott density n_M defined by n_M^(1/3) a = 0.26.
Symbols: a = effective Bohr radius, K = hbar^2/(2 m*), C = e^2/(4 pi eps0 eps_h),
eps_h = host permittivity, x = 4 pi n alpha/3, alpha = polarizability volume.
The example uses rough typical parameters of shallow donors in CdTe.
Energies are in eV and lengths in nm unless a comment says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solveh_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import erfc, expit

pi = np.pi
coulomb_vacuum = const.e / (4 * pi * const.epsilon_0) * 1e9
kinetic_free = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
boltzmann = const.k / const.e

# Rough model inputs for CdTe and the adopted Mott constant
mass, eps_h, eps_fast = 0.10, 10.0, 7.0
phonon, gap, lattice_constant = 0.021, 1.5, 0.65
mott_constant = 0.26


def donor_scales(mass_ratio, permittivity):
    kinetic = kinetic_free / mass_ratio
    coulomb = coulomb_vacuum / permittivity
    return kinetic, coulomb, 2 * kinetic / coulomb, coulomb**2 / (4 * kinetic)


def radial_response(kinetic, coulomb, radius):
    """Ground energy and polarizability volume from radial finite differences."""
    count = 3000
    step = 30 * radius / count
    r = step * np.arange(1, count)
    off = np.full(r.size - 1, -kinetic / step**2)
    diag = 2 * kinetic / step**2 - coulomb / r
    energy, vector = eigh_tridiagonal(diag, off, select='i', select_range=(0, 0))
    u = vector[:, 0] / np.sqrt(step)
    banded = np.zeros((2, r.size))
    banded[0, 1:] = off
    banded[1] = diag + 2 * kinetic / r**2 - energy[0]
    response = solveh_banded(banded, r * u)
    return energy[0], coulomb * 2 / 3 * step * np.sum(u * r * response)


# Polarizability: symbolic first-order wave function in effective atomic units
s = sp.symbols('s', positive=True)
g = -(s + s**2 / 2) * sp.exp(-s)
residual = (-(sp.diff(g, s, 2) + 2 * sp.diff(g, s) / s - 2 * g / s**2) / 2
            - g / s + g / 2 + s * sp.exp(-s))
assert sp.simplify(residual) == 0
alpha_exact = -sp.Rational(8, 3) * sp.integrate(
    sp.expand(s**3 * sp.exp(-s) * g), (s, 0, sp.oo))
assert sp.simplify(alpha_exact - sp.Rational(9, 2)) == 0
alpha = float(alpha_exact)

# Numerical response in two different hosts, with dimensional Hamiltonians
for test_mass, test_eps in ((mass, eps_h), (0.05, 15.0)):
    k_test, c_test, a_test, ry_test = donor_scales(test_mass, test_eps)
    e_test, volume_test = radial_response(k_test, c_test, a_test)
    assert abs(e_test / ry_test + 1) < 1e-3
    assert abs(volume_test / a_test**3 - alpha) < 5e-3
    if test_mass == mass:
        alpha_numeric = volume_test / a_test**3

K, C, a, rydberg = donor_scales(mass, eps_h)


def ewald_field(cell, axis):
    """Field per unit dipole along axis, with zero macroscopic field."""
    volume = abs(np.linalg.det(cell))
    eta = np.sqrt(pi) / volume**(1 / 3)
    m = np.arange(-6, 7)
    index = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
    index = index[np.any(index != 0, axis=1)]
    R = index @ cell
    d = np.linalg.norm(R, axis=1)
    gauss = 2 * eta / np.sqrt(pi) * np.exp(-(eta * d)**2)
    B = erfc(eta * d) / d**3 + gauss / d**2
    D = 3 * erfc(eta * d) / d**5 + gauss * (2 * eta**2 + 3 / d**2) / d**2
    real = np.sum(R[:, axis]**2 * D - B)
    G = index @ (2 * pi * np.linalg.inv(cell).T)
    g2 = np.sum(G**2, axis=1)
    recip = -4 * pi / volume * np.sum(
        G[:, axis]**2 / g2 * np.exp(-g2 / (4 * eta**2)))
    return real + recip + 4 * eta**3 / (3 * np.sqrt(pi))


# Densities below are in units of a^-3
n_H = 3 / (4 * pi * alpha)
n_M = mott_constant**3
ratio = n_H / n_M
x_M = n_M / n_H
enhancement = (1 + 2 * x_M) / (1 - x_M)
cells = [np.eye(3),
         np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2,
         np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / 2]
for shape in cells:
    unit_cell = shape / abs(np.linalg.det(shape))**(1 / 3)
    critical = brentq(
        lambda n: 1 - alpha * ewald_field(unit_cell / n**(1 / 3), 2), 0.01, 0.2)
    assert abs(critical / n_H - 1) < 1e-8
    field_M = ewald_field(unit_cell / n_M**(1 / 3), 2)
    direct = 1 + 4 * pi * n_M * alpha / (1 - alpha * field_M)
    assert abs(direct / enhancement - 1) < 1e-8
assert 2.9 < ratio < 3.1

# A noncubic lattice, for which the equal Lorentz factors must fail
tetragonal = np.diag([1.0, 1.0, 1.2])
factors = [ewald_field(tetragonal, i) * 1.2 * 3 / (4 * pi) for i in range(3)]
assert abs(sum(factors) - 3) < 1e-8
assert abs(factors[2] - 1) > 0.05


# Screening estimates of the Mott constant, in effective atomic units
def final_slope(strength):
    start = 1e-6
    solution = solve_ivp(
        lambda t, y: [y[1], -strength * np.exp(-t) / t * y[0]],
        (start, 40), [start, 1.0], rtol=1e-9, atol=1e-11)
    return solution.y[1, -1]


critical_screening = 2 / brentq(final_slope, 1.0, 2.5)


def lowest_yukawa(screening):
    step = 0.02
    r = step * np.arange(1, 4000)
    diag = 1 / step**2 - np.exp(-screening * r) / r
    off = np.full(r.size - 1, -0.5 / step**2)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


assert lowest_yukawa(0.9 * critical_screening) < 0
assert lowest_yukawa(1.1 * critical_screening) > 0


def fermi_energy(n):
    return (3 * pi**2 * n)**(2 / 3) / 2


def screening_squared(n):
    dn = 1e-4 * n
    return 4 * pi * 2 * dn / (fermi_energy(n + dn) - fermi_energy(n - dn))


screen_constants = []
for q in (1.0, critical_screening):
    formula = pi * q**2 / (4 * (3 * pi**2)**(1 / 3))
    root = brentq(lambda n: screening_squared(n) - q**2, 1e-5, 1.0)
    assert abs(root**(1 / 3) / formula - 1) < 1e-6
    screen_constants.append(formula)


# Overlap of neighbouring ground states at separation R, in units of a
def overlap(R):
    formula = np.exp(-R) * (1 + R + R**2 / 3)
    integral = dblquad(lambda v, w: R**3 / 4 * (w**2 - v**2) * np.exp(-R * w),
                       1, 25, -1, 1)[0]
    assert abs(formula - integral) < 1e-7
    return formula


overlap_M = overlap(n_M**(-1 / 3))
overlap_H = overlap(n_H**(-1 / 3))

# Distance, in units of a, at which the response of two point dipoles diverges
# (the response of a real donor pair stays finite there), and the probability
# of a random neighbour closer than that
pair_distance = (2 * alpha)**(1 / 3)
pair_matrix = np.array([[1 / alpha, -2 / pair_distance**3],
                        [-2 / pair_distance**3, 1 / alpha]])
assert abs(np.linalg.eigvalsh(pair_matrix)[0]) < 1e-12
close_fraction = 1 - np.exp(-2 * x_M)
rng = np.random.default_rng(42)
number = 20000
box = (number / n_M)**(1 / 3)
points = rng.random((number, 3)) * box
nearest = cKDTree(points, boxsize=box).query(points, k=2)[0][:, 1]
assert abs(np.mean(nearest < pair_distance) - close_fraction) < 0.02


# Thermal ionization at n_M in a simple model: the isolated-donor binding energy
# is kept, and screening and excited donor states are left out
def ionized_fraction(temperature):
    kT = boltzmann * temperature
    donors = n_M / a**3
    band = 2 * (kT / (4 * pi * K))**1.5

    def carriers(level):
        integral = quad(lambda t: 2 * t**2 * expit(level - t**2), 0, 10,
                        epsabs=0, epsrel=1e-9, limit=200)[0]
        return band * 2 / np.sqrt(pi) * integral

    def ionized(level):
        return expit(-(level + rydberg / kT + np.log(2)))

    level = brentq(lambda v: np.log(carriers(v) / (donors * ionized(v))), -60, 15)
    dilute = np.sqrt(band / (2 * donors) * np.exp(-rydberg / kT))
    return ionized(level), dilute


temperatures = (4.2, 77.0, 300.0)
thermal = [ionized_fraction(T) for T in temperatures]
assert abs(thermal[0][0] / thermal[0][1] - 1) < 1e-3

# Classical field that lowers the barrier top to the unperturbed donor level
barrier_field = rydberg**2 / (4 * C)
top = minimize_scalar(lambda r: C / r + barrier_field * r,
                      bounds=(0.1 * a, 50 * a), method='bounded')
assert abs(top.fun / rydberg - 1) < 1e-6

# Polaron mass: second-order energy shift of a free electron, in units of the
# Frohlich coupling times the phonon energy
def polaron_shift(k):
    return -dblquad(lambda v, q: 1 / (q**2 - 2 * k * q * v + 1),
                    0, np.inf, -1, 1)[0] / pi


curvature = (polaron_shift(0.1) - polaron_shift(0.0)) / 0.1**2
assert abs(curvature + 1 / 6) < 2e-3
frohlich = coulomb_vacuum * (1 / eps_fast - 1 / eps_h) / (2 * np.sqrt(K * phonon))
polaron_mass = 1 / (1 - frohlich / 6)

to_cm3 = 1e21 / a**3
print(f"Input effective mass (rough): {mass:.2f} m_e")
print(f"Input static host permittivity (rough): {eps_h:.1f}")
print(f"Input high-frequency permittivity (rough): {eps_fast:.1f}")
print(f"Input optical phonon energy (rough): {phonon*1e3:.1f} meV")
print(f"Input band gap (rough): {gap*1e3:.0f} meV")
print(f"Input lattice constant (rough): {lattice_constant:.2f} nm")
print(f"Input Mott constant: {mott_constant:.2f}")
print(f"Polarizability volume, analytic: {alpha:.4f} a_B^3")
print(f"Polarizability volume, numerical: {alpha_numeric:.4f} a_B^3")
print(f"Herzfeld density: {n_H:.5f} a_B^-3")
print(f"Mott density: {n_M:.6f} a_B^-3")
print(f"Herzfeld n^(1/3) a_B: {n_H**(1/3):.4f}")
print(f"Density ratio Herzfeld/Mott: {ratio:.4f}")
print(f"Spacing ratio Mott/Herzfeld: {ratio**(1/3):.4f}")
print(f"x at Mott density: {x_M:.4f}")
print(f"eps/eps_h at Mott density (local-field model): {enhancement:.4f}")
print(f"Local-field gain at Mott density: {1/(1-x_M):.4f}")
for trial in (0.24, 0.25, 0.28):
    print(f"Density ratio if Mott constant is {trial:.2f}: {n_H/trial**3:.3f}")
print(f"Mott constant from k_TF a_B = 1: {screen_constants[0]:.4f}")
print(f"Critical Yukawa screening k a_B: {critical_screening:.4f}")
print(f"Mott constant from lost bound state: {screen_constants[1]:.4f}")
print(f"Density ratio from lost bound state: {n_H/screen_constants[1]**3:.3f}")
print(f"Tetragonal c/a=1.2 Lorentz factor along a: {factors[0]:.4f}")
print(f"Tetragonal c/a=1.2 Lorentz factor along c: {factors[2]:.4f}")
print(f"CdTe effective Bohr radius: {a:.3f} nm")
print(f"CdTe donor binding energy: {rydberg*1e3:.2f} meV")
print(f"CdTe polarizability volume: {alpha*a**3:.1f} nm^3")
print(f"CdTe Mott density: {n_M*to_cm3:.3e} cm^-3")
print(f"CdTe Herzfeld density: {n_H*to_cm3:.3e} cm^-3")
print(f"CdTe spacing n^(-1/3) at Mott density: {a/n_M**(1/3):.2f} nm")
print(f"CdTe spacing n^(-1/3) at Herzfeld density: {a/n_H**(1/3):.2f} nm")
print(f"CdTe dielectric constant at Mott density (local-field model): {eps_h*enhancement:.2f}")
print(f"Overlap at Mott spacing: {overlap_M:.3f}")
print(f"Overlap at Herzfeld spacing: {overlap_H:.3f}")
print(f"Pair divergence distance (point-dipole model): {pair_distance:.3f} a_B")
print(f"Random donors inside it at Mott density: {close_fraction:.3f}")
for T, result in zip(temperatures, thermal):
    print(f"Ionized fraction at {T:.1f} K: {result[0]:.3e}")
print(f"Thermal energy at 300 K: {boltzmann*300*1e3:.2f} meV")
print(f"Barrier-lowering field: {barrier_field*10:.5f} MV/cm")
print(f"Fermi energy at Mott density: {2*rydberg*fermi_energy(n_M)*1e3:.2f} meV")
print(f"Frohlich coupling: {frohlich:.3f}")
print(f"Polaron mass factor: {polaron_mass:.3f}")
print(f"Density factor from polaron mass: {polaron_mass**3:.3f}")
print(f"Density factor if eps_fast replaces eps_h: {(eps_h/eps_fast)**3:.3f}")
print(f"Binding energy / band gap: {rydberg/gap:.4f}")
print(f"Bohr radius / lattice constant: {a/lattice_constant:.2f}")
print("verified")
```

Printed output:

```
Input effective mass (rough): 0.10 m_e
Input static host permittivity (rough): 10.0
Input high-frequency permittivity (rough): 7.0
Input optical phonon energy (rough): 21.0 meV
Input band gap (rough): 1500 meV
Input lattice constant (rough): 0.65 nm
Input Mott constant: 0.26
Polarizability volume, analytic: 4.5000 a_B^3
Polarizability volume, numerical: 4.5003 a_B^3
Herzfeld density: 0.05305 a_B^-3
Mott density: 0.017576 a_B^-3
Herzfeld n^(1/3) a_B: 0.3758
Density ratio Herzfeld/Mott: 3.0184
Spacing ratio Mott/Herzfeld: 1.4452
x at Mott density: 0.3313
eps/eps_h at Mott density (local-field model): 2.4863
Local-field gain at Mott density: 1.4954
Density ratio if Mott constant is 0.24: 3.838
Density ratio if Mott constant is 0.25: 3.395
Density ratio if Mott constant is 0.28: 2.417
Mott constant from k_TF a_B = 1: 0.2539
Critical Yukawa screening k a_B: 1.1906
Mott constant from lost bound state: 0.3599
Density ratio from lost bound state: 1.138
Tetragonal c/a=1.2 Lorentz factor along a: 1.2684
Tetragonal c/a=1.2 Lorentz factor along c: 0.4632
CdTe effective Bohr radius: 5.292 nm
CdTe donor binding energy: 13.61 meV
CdTe polarizability volume: 666.8 nm^3
CdTe Mott density: 1.186e+17 cm^-3
CdTe Herzfeld density: 3.580e+17 cm^-3
CdTe spacing n^(-1/3) at Mott density: 20.35 nm
CdTe spacing n^(-1/3) at Herzfeld density: 14.08 nm
CdTe dielectric constant at Mott density (local-field model): 24.86
Overlap at Mott spacing: 0.209
Overlap at Herzfeld spacing: 0.421
Pair divergence distance (point-dipole model): 2.080 a_B
Random donors inside it at Mott density: 0.484
Ionized fraction at 4.2 K: 5.114e-10
Ionized fraction at 77.0 K: 2.027e-01
Ionized fraction at 300.0 K: 7.243e-01
Thermal energy at 300 K: 25.85 meV
Barrier-lowering field: 0.00321 MV/cm
Fermi energy at Mott density: 8.80 meV
Frohlich coupling: 0.345
Polaron mass factor: 1.061
Density factor from polaron mass: 1.194
Density factor if eps_fast replaces eps_h: 2.915
Binding energy / band gap: 0.0091
Bohr radius / lattice constant: 8.14
verified
```
